**Supercell transmission against the folded primitive-cell sum**

For a junction with perfect lateral periodicity, the program tests $T_{SC}(E,\mathbf K)=\sum_jT(E,\mathbf k_j)$, where $T$ is the coherent transmission per spin, $\mathbf K$ is the supercell wavevector and $\mathbf k_j=\mathbf K+(j_1\mathbf b_1+j_2\mathbf b_2)/n$. It assembles a random two-orbital, non-orthogonal junction bond by bond and asserts agreement with the folded sum for $n=2$ and 3 at two energies; the largest mismatch is $5.1\times10^{-11}$. It also asserts that a displaced set of wavevectors gives a different sum, and that the folding matrix block-diagonalizes the tested layer blocks, the lead couplings and the Green's function block between the end layers. For a one-orbital fcc metal with a two-layer liner, the closed-form transmission is compared with wave matching at the nine folded points, and its sum with the supercell Green's function; both sums are 4.322. A $3\times3$ mesh of supercell wavevectors reproduces the $9\times9$ primitive mesh, with a mean transmission of 0.4313 per cell. Replacing one liner atom in every supercell breaks the equality: at $\mathbf K=0$ the total becomes 4.230, of which 0.445 is diffuse. The remaining output gives resistance-area products and sizes several effects that the model neglects.

## Program and output

```python
"""
Result under test: for a junction with perfect lateral periodicity,
    T_supercell(E, K) = sum over j of T_primitive(E, k_j),
    k_j = K + (j1, j2)/n,   j1, j2 = 0 .. n-1,
with wavevectors in units of the primitive reciprocal vectors.
T = Tr[Gamma_L G Gamma_R G^+] is the coherent transmission per spin.
A "table" maps a lateral lattice vector R to a stack (H block, S block),
H being the Hamiltonian and S the overlap between cell 0 and cell R.
The worked example is a one-orbital fcc (001) metal with a two-layer liner:
t hopping, U liner shift, e in-plane energy, w interlayer coupling.
Energies are in eV and lengths in angstrom.
"""
from collections import Counter
import numpy as np
from scipy import constants as const

ETA = 1e-6  # imaginary part of the energy, eV


def dagger(m):
    return np.conj(np.swapaxes(m, -1, -2))


def bloch(table, k):
    return sum(np.exp(2j*np.pi*(k[0]*R[0] + k[1]*R[1]))*b
               for R, b in table.items())


def supercell(table, n, K):
    """Place every bond of the n x n cell; phases only on crossing its edge."""
    m = next(iter(table.values())).shape[-1]
    out = np.zeros((2, n*n*m, n*n*m), complex)
    for l1 in range(n):
        for l2 in range(n):
            for R, block in table.items():
                p1, q1 = divmod(l1 + R[0], n)
                p2, q2 = divmod(l2 + R[1], n)
                r, c = (l1*n + l2)*m, (q1*n + q2)*m
                phase = np.exp(2j*np.pi*n*(K[0]*p1 + K[1]*p2))
                out[:, r:r+m, c:c+m] += phase*block
    return out


def folded(n, K):
    return [(K[0] + i/n, K[1] + j/n) for i in range(n) for j in range(n)]


def folding_matrix(n, K, m):
    cells = [(i, j) for i in range(n) for j in range(n)]
    F = np.array([[np.exp(2j*np.pi*(k[0]*c[0] + k[1]*c[1]))/n
                   for k in folded(n, K)] for c in cells])
    return np.kron(F, np.eye(m))


def surface(a0, out, back):
    """Surface Green's function of a half-infinite stack, by decimation."""
    edge, bulk = a0.copy(), a0.copy()
    for _ in range(80):
        g = np.linalg.inv(bulk)
        ogb, bgo = out @ g @ back, back @ g @ out
        edge = edge - ogb
        bulk = bulk - ogb - bgo
        out, back = -out @ g @ out, -back @ g @ back
        if np.abs(out).max() + np.abs(back).max() < 1e-14:
            return np.linalg.inv(edge)
    raise RuntimeError("decimation did not converge")


def transmission(junction, assemble, energy, extra=None):
    """Return T, Gamma_L, the end-to-end block of G, Gamma_R."""
    z = energy + 1j*ETA

    def pair(table):
        h, s = assemble(table)
        return z*s - h, z*dagger(s) - dagger(h)

    left0, left1 = (pair(x) for x in junction["left"])
    right0, right1 = (pair(x) for x in junction["right"])
    layers = [pair(x)[0] for x in junction["layers"]]
    links = [pair(x) for x in junction["links"]]
    gl = surface(left0[0], left1[1], left1[0])
    gr = surface(right0[0], right1[0], right1[1])
    sl = links[0][1] @ gl @ links[0][0]
    sr = links[-1][0] @ gr @ links[-1][1]
    M, N = len(sl), len(layers)
    A = np.zeros((N*M, N*M), complex)
    for i in range(N):
        a, b, c = i*M, (i+1)*M, (i+2)*M
        A[a:b, a:b] = layers[i]
        if i + 1 < N:
            A[a:b, b:c] = links[i+1][0]
            A[b:c, a:b] = links[i+1][1]
    if extra is not None:
        A -= extra
    A[:M, :M] -= sl
    A[-M:, -M:] -= sr
    G = np.linalg.inv(A)[:M, -M:]
    gam_l, gam_r = 1j*(sl - dagger(sl)), 1j*(sr - dagger(sr))
    T = np.trace(gam_l @ G @ gam_r @ dagger(G)).real
    return T, gam_l, G, gam_r


def both_sides(junction, n, K, energy):
    whole = transmission(junction, lambda x: supercell(x, n, K), energy)[0]
    parts = [transmission(junction, lambda x, k=k: bloch(x, k), energy)[0]
             for k in folded(n, K)]
    return whole, sum(parts)


# ---- General test: random, complex, non-orthogonal, unlike leads ----
rng = np.random.default_rng(7)


def random_stack(h_size, s_size):
    b = rng.uniform(-1, 1, (2, 2, 2)) + 1j*rng.uniform(-1, 1, (2, 2, 2))
    return b*np.array([h_size, s_size])[:, None, None]


def random_layer():
    b = random_stack(0.4, 0.0)
    table = {(0, 0): (b + dagger(b))/2}
    table[(0, 0)][1] = np.eye(2)
    for R in [(1, 0), (0, 1), (1, 1)]:
        b = random_stack(0.15, 0.015)
        table[R], table[(-R[0], -R[1])] = b, dagger(b)
    return table


def random_link():
    table = {R: random_stack(0.15, 0.015) for R in [(0, 0), (1, 0), (0, -1)]}
    table[(0, 0)][0] -= np.eye(2)
    return table


general = {"left": (random_layer(), random_link()),
           "right": (random_layer(), random_link()),
           "layers": [random_layer() for _ in range(3)],
           "links": [random_link() for _ in range(4)]}
K_general = (0.071, 0.043)
worst = 0.0
for n in (2, 3):
    for energy in (0.1, -0.6):
        whole, parts = both_sides(general, n, K_general, energy)
        worst = max(worst, abs(whole - parts))
        assert whole > 0.1
        assert abs(whole - parts) < 1e-6
general_whole, general_parts = both_sides(general, 3, K_general, 0.1)
shifted = [(k[0] + 0.11, k[1] + 0.05) for k in folded(3, K_general)]
general_wrong = sum(transmission(general, lambda x, k=k: bloch(x, k), 0.1)[0]
                    for k in shifted)
assert abs(general_wrong - general_whole) > 1e-3

F = folding_matrix(3, K_general, 2)
assert np.allclose(dagger(F) @ F, np.eye(18), atol=1e-12)
for table in (general["layers"][0], general["links"][1]):
    rotated = dagger(F) @ supercell(table, 3, K_general) @ F
    target = np.zeros_like(rotated)
    for j, k in enumerate(folded(3, K_general)):
        target[:, 2*j:2*j+2, 2*j:2*j+2] = bloch(table, k)
    assert np.allclose(rotated, target, atol=1e-12)
pieces = transmission(general, lambda x: supercell(x, 3, K_general), 0.1)
same_k = np.kron(np.eye(9), np.ones((2, 2)))
for matrix in pieces[1:]:
    assert np.abs((dagger(F) @ matrix @ F)*(1 - same_k)).max() < 1e-6

# ---- Worked example: metal / two liner layers / metal ----
a, t, U, n = 3.6, 0.5, 1.5, 3
area = a*a/2


def scalar(h, s=0.0):
    return np.array([[[h]], [[s]]], complex)


def metal_layer(site):
    table = {R: scalar(-t) for R in [(1, 0), (-1, 0), (0, 1), (0, -1)]}
    table[(0, 0)] = scalar(site, 1.0)
    return table


link = {R: scalar(-t) for R in [(0, 0), (-1, 0), (0, -1), (-1, -1)]}


def liner_junction(count):
    lead = (metal_layer(0.0), link)
    return {"left": lead, "right": lead,
            "layers": [metal_layer(U)]*count, "links": [link]*(count + 1)}


def chain(k1, k2):
    e = -2*t*(np.cos(2*np.pi*k1) + np.cos(2*np.pi*k2))
    w = 4*t*np.abs(np.cos(np.pi*k1)*np.cos(np.pi*k2))
    return e, w


def closed_form(energy, k1, k2):
    e, w = chain(k1, k2)
    x = energy - e
    s = w**2 - x**2/4
    is_open = s > 0
    D = x/2 - U + 1j*np.sqrt(np.where(is_open, s, 0.0))
    den = np.where(is_open, np.abs(D**2 - w**2)**2, 1.0)
    return np.where(is_open, 4*s*w**2/den, 0.0)


def wave_matching(energy, k):
    """Solve for reflected and transmitted amplitudes on the chain."""
    e, w = chain(*k)
    x = energy - e
    p = np.exp(-1j*np.arccos(x/(2*w)))  # wave moving to the right
    M = np.array([[x - w*p, -w, 0, 0], [-w, x - U, -w, 0],
                  [0, -w, x - U, -w], [0, 0, -w, x - w*p]])
    r, _, _, tau = np.linalg.solve(M, np.array([-x + w/p, w, 0, 0]))
    return abs(r)**2, abs(tau)**2


def mesh(count):
    g = (np.arange(count) + 0.5)/count
    return np.meshgrid(g, g, indexing="ij")


# Fermi energy of one electron per atom, rounded to 0.01 eV
k1, k2 = mesh(80)
e_k, w_k = chain(k1, k2)
q = 2*np.pi*(np.arange(80) + 0.5)/80
levels = e_k[..., None] + 2*w_k[..., None]*np.cos(q)
E = round(float(np.median(levels)), 2)
filling = 2*np.mean(levels < E)
assert abs(filling - 1) < 0.03

junction = liner_junction(2)
points = folded(n, (0.0, 0.0))
T_points = [float(closed_form(E, *k)) for k in points]
for k, T_k in zip(points, T_points):
    R_k, T_wave = wave_matching(E, k)
    assert abs(T_wave - T_k) < 1e-10
    assert abs(R_k + T_wave - 1) < 1e-10
T_fold = sum(T_points)
T_super = transmission(junction, lambda x: supercell(x, n, (0, 0)), E)[0]
assert abs(T_super - T_fold) < 1e-4  # closed form has eta = 0

# A 3 x 3 mesh of supercell K must equal the 9 x 9 primitive mesh
T_K = [transmission(junction, lambda x, K=(i/9, j/9): supercell(x, 3, K), E)[0]
       for i in range(3) for j in range(3)]
mean_super = np.mean(T_K)/9
mean_prim = np.mean([closed_form(E, i/9, j/9)
                     for i in range(9) for j in range(9)])
assert abs(mean_super - mean_prim) < 1e-4

# Dense sampling and resistance-area products
k1, k2 = mesh(400)
T_dense = closed_form(E, k1, k2).mean()
T_check = closed_form(E, *mesh(300)).mean()
assert abs(T_dense - T_check) < 1e-3
e_k, w_k = chain(k1, k2)
channels = np.mean(np.abs(E - e_k) < 2*w_k)
r_quantum = const.h/(2*const.e**2)
area_um2 = area*1e-8
RA_gamma = r_quantum*area_um2/(T_fold/n**2)
RA_dense = r_quantum*area_um2/T_dense
RA_lead = r_quantum*area_um2/channels

# Temperature of use
kT = const.k*300/const.e
u = np.linspace(-12, 12, 97)
weight = 1/(4*np.cosh(u/2)**2)
k1, k2 = mesh(160)
T_u = np.array([closed_form(E + kT*v, k1, k2).mean() for v in u])
T_300 = np.sum(weight*T_u)/np.sum(weight)
T_0 = closed_form(E, k1, k2).mean()

# One liner atom replaced by a metal atom, in every supercell
extra = np.zeros((18, 18))
extra[0, 0] = -U
T_def, gl, G, gr = transmission(
    junction, lambda x: supercell(x, n, (0, 0)), E, extra)
F1 = folding_matrix(n, (0, 0), 1)
gl_j = np.diag(dagger(F1) @ gl @ F1).real
gr_j = np.diag(dagger(F1) @ gr @ F1).real
T_jj = gl_j[:, None]*np.abs(dagger(F1) @ G @ F1)**2*gr_j[None, :]
specular = np.trace(T_jj)
diffuse = T_jj.sum() - specular
assert abs(T_jj.sum() - T_def) < 1e-6
assert diffuse > 1e-3 and abs(T_def - T_fold) > 1e-3
assert abs(specular - T_fold) > 1e-3

# Thicker liner, phonons, bias, Fermi surface
T6_super, T6_fold = both_sides(liner_junction(6), n, (0, 0), E)
assert abs(T6_super - T6_fold) < 1e-6
mean_free_path = 400.0   # rough, copper at room temperature
current_density = 1e10   # rough, A/m2
drop = current_density*RA_dense*1e-12
k_F = (3*np.pi**2*4/a**3)**(1/3)
sphere = k_F**2*area/(4*np.pi)

print("GENERAL TEST (random junction, n = 3, K nonzero)")
print(f"K in primitive reciprocal units: {K_general}")
print(f"supercell T: {general_whole:.6f}")
print(f"folded sum: {general_parts:.6f}")
print(f"sum over displaced wavevectors: {general_wrong:.6f}")
print(f"largest mismatch, n = 2 and 3, two energies: {worst:.1e}")
print("WORKED EXAMPLE")
print(f"cubic constant: {a} angstrom; lateral cell: {area:.2f} angstrom^2")
print(f"hopping t: {t} eV; liner shift U: {U} eV; n = {n}")
print(f"Fermi energy E: {E:.2f} eV; electrons per atom: {filling:.3f}")
classes = Counter(tuple(sorted(round(abs((c + 0.5) % 1 - 0.5), 6) for c in k))
                  for k in points)
for k, count in classes.items():
    e, w = chain(*k)
    x = E - e
    s = w*w - x*x/4
    D = x/2 - U + 1j*np.sqrt(s)
    print(f"class |k| = ({k[0]:.4f}, {k[1]:.4f}), members: {count}")
    print(f"  e = {e:.4f} eV, w = {w:.4f} eV, x = {x:.4f} eV")
    print(f"  s = {s:.5f} eV^2, D = {D.real:.4f} + {D.imag:.4f}i eV")
    print(f"  T = {float(closed_form(E, *k)):.5f}")
print(f"folded sum, closed form: {T_fold:.5f}")
print(f"supercell T, Green's function: {T_super:.5f}")
print(f"nine times T at k = 0 (wrong shortcut): {9*T_points[0]:.5f}")
print(f"mean T, 3x3 mesh of supercell K: {mean_super:.5f}")
print(f"mean T, 9x9 primitive mesh: {mean_prim:.5f}")
print("PER LATERAL CELL AND PER AREA")
print(f"mean T, nine points: {T_fold/9:.4f}")
print(f"mean T, 400x400 mesh: {T_dense:.4f}")
print(f"error of nine points: {100*(T_fold/9/T_dense - 1):.1f} %")
print(f"h/(2e^2): {r_quantum:.1f} ohm")
print(f"RA, nine points: {RA_gamma:.3e} ohm um^2")
print(f"RA, dense mesh: {RA_dense:.3e} ohm um^2")
print(f"RA of the metal without liner: {RA_lead:.3e} ohm um^2")
print("NEGLECTED EFFECTS")
print(f"kT at 300 K: {kT:.5f} eV")
print(f"change of mean T at 300 K: {100*(T_300/T_0 - 1):.2f} %")
print(f"supercell T with one replaced atom: {T_def:.4f}")
print(f"  k-conserving part: {specular:.4f}; diffuse part: {diffuse:.4f}")
print(f"  change from perfect liner, at zero K only: {100*(T_def/T_fold - 1):.1f} %")
print(f"liner thickness, 2 layers: {a:.1f} angstrom")
print(f"liner thickness, 6 layers: {3*a:.1f} angstrom")
print(f"6 layers: supercell T {T6_super:.5f}, folded sum {T6_fold:.5f}")
print(f"rough mean free path: {mean_free_path:.0f} angstrom")
print(f"thickness / mean free path, 2 layers: {a/mean_free_path:.4f}")
print(f"rough current density: {current_density:.0e} A/m^2")
print(f"energy drop e*V over the junction: {drop:.1e} eV")
print(f"open channels per cell, this band: {channels:.4f}")
print(f"open channels per cell, free-electron sphere: {sphere:.4f}")
print("finished without a failed check")
```

Printed output:

```
GENERAL TEST (random junction, n = 3, K nonzero)
K in primitive reciprocal units: (0.071, 0.043)
supercell T: 12.804940
folded sum: 12.804940
sum over displaced wavevectors: 12.899392
largest mismatch, n = 2 and 3, two energies: 5.1e-11
WORKED EXAMPLE
cubic constant: 3.6 angstrom; lateral cell: 6.48 angstrom^2
hopping t: 0.5 eV; liner shift U: 1.5 eV; n = 3
Fermi energy E: 0.46 eV; electrons per atom: 1.000
class |k| = (0.0000, 0.0000), members: 1
  e = -2.0000 eV, w = 2.0000 eV, x = 2.4600 eV
  s = 2.48710 eV^2, D = -0.2700 + 1.5771i eV
  T = 0.95047
class |k| = (0.0000, 0.3333), members: 4
  e = -0.5000 eV, w = 1.0000 eV, x = 0.9600 eV
  s = 0.76960 eV^2, D = -1.0200 + 0.8773i eV
  T = 0.82432
class |k| = (0.3333, 0.3333), members: 4
  e = 1.0000 eV, w = 0.5000 eV, x = -0.5400 eV
  s = 0.17710 eV^2, D = -1.7700 + 0.4208i eV
  T = 0.01856
folded sum, closed form: 4.32198
supercell T, Green's function: 4.32197
nine times T at k = 0 (wrong shortcut): 8.55425
mean T, 3x3 mesh of supercell K: 0.43134
mean T, 9x9 primitive mesh: 0.43134
PER LATERAL CELL AND PER AREA
mean T, nine points: 0.4802
mean T, 400x400 mesh: 0.4288
error of nine points: 12.0 %
h/(2e^2): 12906.4 ohm
RA, nine points: 1.742e-03 ohm um^2
RA, dense mesh: 1.950e-03 ohm um^2
RA of the metal without liner: 1.068e-03 ohm um^2
NEGLECTED EFFECTS
kT at 300 K: 0.02585 eV
change of mean T at 300 K: -0.01 %
supercell T with one replaced atom: 4.2304
  k-conserving part: 3.7854; diffuse part: 0.4450
  change from perfect liner, at zero K only: -2.1 %
liner thickness, 2 layers: 3.6 angstrom
liner thickness, 6 layers: 10.8 angstrom
6 layers: supercell T 3.05001, folded sum 3.05001
rough mean free path: 400 angstrom
thickness / mean free path, 2 layers: 0.0090
rough current density: 1e+10 A/m^2
energy drop e*V over the junction: 2.0e-05 eV
open channels per cell, this band: 0.7831
open channels per cell, free-electron sphere: 0.9596
finished without a failed check
```
